\section*{Phonon Wavevector Window of a 0.30 eV Electron in GaAs}

\section{Problem}

An electron in the $\Gamma$ valley of GaAs has energy $E=0.30$ eV above the band edge. Its effective mass is $m=0.067\,m_e$, where $m_e$ is the free-electron mass, and the longitudinal optical phonons have energy $\hbar\omega=36$ meV. Take the band to be parabolic and isotropic, the phonon energy to be independent of wavevector, and the final electron states to be empty. The crystal is bulk material, so all three components of wavevector are conserved.

\begin{enumerate}
\item[(a)] Find the range of phonon wavevector magnitudes $q$ that the electron can emit in one event.
\item[(b)] Interpret the lower edge and find the directions in which phonons can be emitted.
\item[(c)] Find the corresponding range for absorption.
\item[(d)] For unscreened polar (Fr\"ohlich) coupling, whose squared matrix element varies as $1/q^2$, find how the emitted phonons are distributed over the range.
\item[(e)] The electron cools by emitting one phonon after another. Which of the phonons emitted first can it reabsorb at the end?
\item[(f)] What fraction of the modes of the optical branch lies in the range of part (a), and how does this bear on the hot-phonon bottleneck? Use the lattice constant $a=0.565$ nm.
\item[(g)] Estimate the effect of nonparabolicity from $E(1+\alpha E)=\hbar^2k^2/2m$, with the round value $\alpha=0.6\ \mathrm{eV}^{-1}$.
\end{enumerate}

\section{Solution}

\subsection*{(a) The emission window}

Let $\mathbf k$ be the electron wavevector before emission and $\mathbf k'=\mathbf k-\mathbf q$ the one after it. Energy conservation reads
\begin{equation}
\frac{\hbar^2|\mathbf k-\mathbf q|^2}{2m}=\frac{\hbar^2k^2}{2m}-\hbar\omega .
\end{equation}
It is convenient to express the phonon energy as a wavevector,
\begin{equation}
q_0=\sqrt{\frac{2m\omega}{\hbar}},\qquad \frac{\hbar^2q_0^2}{2m}=\hbar\omega ,
\end{equation}
so that $q_0$ is the wavevector of an electron whose kinetic energy equals one phonon energy. Multiply the energy equation by $2m/\hbar^2$ and expand the square, with $\theta$ the angle between $\mathbf q$ and $\mathbf k$:
\begin{equation}
k^2-2kq\cos\theta+q^2=k^2-q_0^2
\quad\Longrightarrow\quad
\cos\theta=\frac{q^2+q_0^2}{2kq}.
\label{eq:angle}
\end{equation}
The right-hand side is positive, so the condition $\cos\theta\ge-1$ holds by itself. The condition $\cos\theta\le1$ gives
\begin{equation}
q^2-2kq+q_0^2\le0 .
\end{equation}
This quadratic opens upwards and is therefore negative or zero between its roots $k\pm\sqrt{k^2-q_0^2}$. Energy conservation also says $k'^2=k^2-q_0^2$, so the square root is $k'$ and
\begin{equation}
\boxed{\,k-k'\le q\le k+k',\qquad k'=k\sqrt{1-\frac{\hbar\omega}{E}}\,}
\label{eq:window}
\end{equation}
Every $q$ in this interval gives an allowed value of $\cos\theta$, so the whole interval is accessible. The roots are real if $E\ge\hbar\omega$. At threshold $k'=0$ and the window shrinks to the single value $q_0$; for $E\gg\hbar\omega$ its upper edge approaches $2k$.

The product of the edges is
\begin{equation}
q_{\min}q_{\max}=(k-k')(k+k')=k^2-k'^2=q_0^2 ,
\label{eq:product}
\end{equation}
which does not depend on the electron energy. On a logarithmic scale the window is centred on $q_0$ and widens as $E$ grows.

For the numbers, $\hbar^2/2m=0.56865\ \mathrm{eV\,nm^2}$. Hence
\begin{align}
k&=\sqrt{\frac{0.300}{0.56865}}\ \mathrm{nm^{-1}}=0.7263\ \mathrm{nm^{-1}},\\
k'&=\sqrt{\frac{0.264}{0.56865}}\ \mathrm{nm^{-1}}=0.6814\ \mathrm{nm^{-1}},\\
q_0&=\sqrt{\frac{0.036}{0.56865}}\ \mathrm{nm^{-1}}=0.2516\ \mathrm{nm^{-1}}.
\end{align}
The upper edge is the sum $k+k'=1.4077\ \mathrm{nm^{-1}}$. The lower edge is a small difference of two similar numbers, so it is better obtained from the product:
\begin{equation}
q_{\min}=\frac{q_0^2}{k+k'}=\frac{(0.2516)^2}{1.4077}\ \mathrm{nm^{-1}}=0.0450\ \mathrm{nm^{-1}} .
\end{equation}
Within the parabolic model the window is therefore
\begin{equation}
0.045\ \mathrm{nm^{-1}}\le q\le1.41\ \mathrm{nm^{-1}},
\end{equation}
or $4.5\times10^5$ to $1.41\times10^7\ \mathrm{cm^{-1}}$. The edges differ by a factor of 31.

\subsection*{(b) Lower edge and emission cone}

The electron velocity is $v=\hbar k/m=1.255\times10^6$ m/s. Since $\omega=\hbar q_0^2/2m$,
\begin{equation}
\frac{\omega}{v}=\frac{\hbar q_0^2}{2m}\,\frac{m}{\hbar k}=\frac{q_0^2}{2k}=0.0436\ \mathrm{nm^{-1}} .
\end{equation}
This is the lower edge for a fast electron, for which $k+k'\approx2k$. It has a simple meaning: the electron loses the energy $\hbar\mathbf v\cdot\mathbf q-\hbar^2q^2/2m$. For $q\ll k$, as at the lower edge, the second term is a small correction to the largest value $\hbar vq$ of the first, and $\hbar vq$ reaches $\hbar\omega$ only if $q\ge\omega/v$. The ratio of the estimate to the full result is
\begin{equation}
\frac{\omega/v}{q_{\min}}=\frac{k+k'}{2k}=\frac12\left(1+\sqrt{1-\frac{\hbar\omega}{E}}\right)\approx1-\frac{\hbar\omega}{4E}.
\end{equation}
With $\hbar\omega/E=0.12$ the estimate is 3\,\% below the parabolic result. The electron slows down during the emission, and the estimate ignores this.

For the directions, differentiate Eq.~\eqref{eq:angle} at fixed $k$:
\begin{equation}
\frac{d\cos\theta}{dq}=\frac{1}{2k}\left(1-\frac{q_0^2}{q^2}\right).
\end{equation}
The derivative is negative below $q_0$ and positive above it, so $\cos\theta$ is smallest at $q=q_0$, where
\begin{equation}
\cos\theta_{\max}=\frac{q_0}{k}=\sqrt{\frac{\hbar\omega}{E}}=\sqrt{0.12},
\qquad \theta_{\max}=69.7^\circ .
\end{equation}
All phonons are emitted into a forward cone of this half-angle. At both edges of the window $\theta=0$. At the lower edge the electron continues forward with $k'=k-q_{\min}$; at the upper edge it is thrown straight back, and the phonon takes up the sum of the two wavevector magnitudes.

\subsection*{(c) The absorption window}

Now $\mathbf k''=\mathbf k+\mathbf q$ and the electron gains $\hbar\omega$:
\begin{equation}
k^2+2kq\cos\theta+q^2=k^2+q_0^2
\quad\Longrightarrow\quad
\cos\theta=\frac{q_0^2-q^2}{2kq}.
\label{eq:absangle}
\end{equation}
The right-hand side can have either sign, so both limits matter. With $k''=\sqrt{k^2+q_0^2}$,
\begin{align}
\cos\theta\le1:&\quad q^2+2kq-q_0^2\ge0\ \Longrightarrow\ q\ge k''-k,\\
\cos\theta\ge-1:&\quad q^2-2kq-q_0^2\le0\ \Longrightarrow\ q\le k''+k .
\end{align}
In each line the negative root has been dropped, because $q>0$. Here $k''=0.7687\ \mathrm{nm^{-1}}$, and the window runs from 0.042 to $1.50\ \mathrm{nm^{-1}}$. It is slightly wider than the emission window, and the product of its edges is again $k''^2-k^2=q_0^2$. There is no forward cone: the phonon travels with the electron at the lower edge and against it at the upper edge.

\subsection*{(d) Distribution over the window}

Write the squared matrix element as $C/(Vq^2)$, with $V$ the crystal volume and $C$ a constant, and let all modes have the same occupation $N$ at the start. The golden rule gives the emission rate
\begin{equation}
\Gamma=\frac{2\pi}{\hbar}\,\frac{V}{8\pi^3}\int 2\pi q^2\,dq\,d(\cos\theta)\,\frac{C(N+1)}{Vq^2}\,
\delta\!\left[\frac{\hbar^2}{2m}\left(q^2-2kq\cos\theta+q_0^2\right)\right].
\end{equation}
The argument of the delta function changes with $\cos\theta$ at the rate $\hbar^2kq/m$ in magnitude. The angular integral is therefore $m/(\hbar^2kq)$ inside the window and zero outside. The factors $q^2$ and $1/q^2$ cancel, which leaves
\begin{equation}
\Gamma=\frac{mC(N+1)}{2\pi\hbar^3k}\int_{q_{\min}}^{q_{\max}}\frac{dq}{q}.
\end{equation}
The share of emitted phonons with $a_1<q<a_2$ is thus
\begin{equation}
P(a_1,a_2)=\frac{\ln(a_2/a_1)}{\ln(q_{\max}/q_{\min})}.
\label{eq:share}
\end{equation}
The distribution is uniform in $\ln q$. Because $q_0$ is the geometric mean of the edges, half of the phonons have $q<q_0=0.25\ \mathrm{nm^{-1}}$, although this part of the window is less than a sixth of its width on a linear scale. Screening by a dense electron gas weakens the coupling at small $q$ and moves the distribution to larger $q$. The edges found in (a) stay where they are as long as the phonon energy is unchanged.

\subsection*{(e) Reabsorption after cooling}

Consider an electron of energy $\varepsilon$ and wavevector $p$, and ask whether it can absorb a given phonon $q$. Equation~\eqref{eq:absangle}, with $k$ replaced by $p$, has a solution if $|q_0^2-q^2|\le2pq$. Solving for $p$ and converting to energy gives
\begin{equation}
p\ge\frac12\left|q-\frac{q_0^2}{q}\right|,\qquad
\varepsilon\ge\varepsilon_{\min}(q)=\frac{\hbar^2}{8m}\left(q-\frac{q_0^2}{q}\right)^2 .
\label{eq:threshold}
\end{equation}
The threshold vanishes at $q=q_0$: an electron at rest can absorb that phonon. At either edge of the emission window, Eq.~\eqref{eq:product} turns the bracket into $\pm(q_{\max}-q_{\min})=\pm2k'$, so
\begin{equation}
\varepsilon_{\min}(q_{\min})=\varepsilon_{\min}(q_{\max})=\frac{\hbar^2k'^2}{2m}=E-\hbar\omega=0.264\ \mathrm{eV}.
\end{equation}
Between these points the threshold is lower, and well inside the window it is much lower. It is 0.040 eV at $q=0.1\ \mathrm{nm^{-1}}$ and 0.020 eV at $q=0.5\ \mathrm{nm^{-1}}$.

In the cascade the electron can emit eight phonons, since $8\times0.036=0.288$ eV is less than 0.30 eV and the remaining 0.012 eV is below one phonon energy. At each step $k+k'$ falls, so $q_{\max}$ falls and $q_{\min}=q_0^2/q_{\max}$ rises. Each window lies inside the one before it.

The last emission starts at 0.048 eV and ends at 0.012 eV. The energy ratio is 4, so $k'=k/2$ for this step and the window extends from $k/2$ to $3k/2$:
\begin{equation}
0.145\ \mathrm{nm^{-1}}\le q\le0.436\ \mathrm{nm^{-1}} .
\end{equation}
Absorption from 0.012 eV to 0.048 eV is the reverse of this emission and connects the same two wavevector magnitudes, so it has the same window. The cooled electron can reabsorb those phonons of the first emission that lie in it, provided that it moves at the angle to $\mathbf q$ which energy conservation requires. By Eq.~\eqref{eq:share} their share is
\begin{equation}
P=\frac{\ln3}{\ln31.30}=0.32 .
\end{equation}
The other 68\,\% are out of its reach, whatever its direction. A phonon population created by energetic electrons is thus only partly available to reheat electrons near the band edge. This figure refers to the unscreened coupling and to a single electron that cools by optical-phonon emission alone. It also depends strongly on the energy left at the end of the cascade, here 0.012 eV, which is a small difference of the input values and shifts by several meV within their rounding. By the same formulas an electron at 0.026 eV, the thermal energy at room temperature, can reach 45\,\% of these phonons, and one at 0.002 eV only 14\,\%.

\subsection*{(f) Number of modes and the bottleneck}

GaAs has a face-centred cubic lattice with primitive-cell volume $a^3/4$, so its Brillouin zone has volume $4(2\pi)^3/a^3=32\pi^3/a^3$. The modes of the branch fill the zone uniformly. The fraction in the spherical shell between the window edges is
\begin{equation}
F=\frac{4\pi}{3}\left(q_{\max}^3-q_{\min}^3\right)\frac{a^3}{32\pi^3}
=\frac{a^3\left(q_{\max}^3-q_{\min}^3\right)}{24\pi^2}=0.21\,\% .
\end{equation}
The upper edge is 13\,\% of the distance $2\pi/a=11.12\ \mathrm{nm^{-1}}$ from the zone centre to the zone edge along a cube axis. The window is thus confined to the inner part of the zone, where the optical branch is nearly flat, in line with the assumption of a fixed phonon energy.

To see why the small number of modes matters, let many electrons share a nondegenerate thermal distribution $f(\varepsilon)\propto e^{-\varepsilon/k_BT_e}$ at temperature $T_e$, and set $x=\hbar\omega/k_BT_e$. A mode $\mathbf q$ with occupation $N_q$ couples pairs of states with energies $\varepsilon$ and $\varepsilon+\hbar\omega$. Absorption starts from the lower state and is proportional to $f(\varepsilon)N_q$. Emission starts from the upper state and is proportional to $f(\varepsilon+\hbar\omega)(N_q+1)=e^{-x}f(\varepsilon)(N_q+1)$. The matrix element is the same for both. Every pair therefore contributes the same bracket, and the net generation rate is
\begin{equation}
G_q=A_q\left[(N_q+1)e^{-x}-N_q\right],\qquad A_q>0 .
\end{equation}
It vanishes when $N_q(1-e^{-x})=e^{-x}$, that is, when
\begin{equation}
N_q=N_e\equiv\frac{1}{e^{x}-1},
\end{equation}
the Bose occupation at the electron temperature. Emission and reabsorption then balance, and the electrons lose no net energy to this mode.

Let the mode also decay into other lattice vibrations with lifetime $\tau$, towards its occupation $N_L$ at the lattice temperature, which is lower than $T_e$. If $T_e$ is held fixed, the steady state obeys $G_q=(N_q-N_L)/\tau$. A positive $G_q$ requires $N_q<N_e$, so the power that the electrons pass to the mode obeys
\begin{equation}
\hbar\omega\,G_q<\frac{\hbar\omega\,(N_e-N_L)}{\tau}.
\end{equation}
However strong the coupling, a mode cannot carry away more than this. The total loss is bounded by this value times the number of participating modes. If the thermal tail of electrons above 0.30 eV is small enough to neglect, emission is confined to the window of part (a), because the windows at lower energies lie inside it. In the parabolic model, at most 0.21\,\% of the branch then takes part. This is the hot-phonon bottleneck. At high electron density, the modes that exchange phonons with the electrons much faster than they decay fill almost to $N_e$. Cooling through these modes is limited by their decay and no longer by the emission rate of a single electron. Modes near the upper edge of the window can be emitted only by the few most energetic electrons and may stay close to $N_L$, so the number of modes that fill can be much smaller than the number in the window. Because the mode count grows as $q^3$, most of the 0.21\,\% lies in this outer part, and the bound built on the whole window can lie far above the actual loss. At sufficiently low density every $N_q$ stays near $N_L$ and there is no bottleneck, although the window is the same. The model has limits at the dense end. In GaAs, densities near $10^{18}\ \mathrm{cm^{-3}}$ make the electron gas partly degenerate. The balance at $N_e$ and the bound per mode survive this, because the ratio of emission to absorption for a pair of states is still $e^{-x}(N_q+1)/N_q$ for a Fermi--Dirac distribution. The plasmon energy, however, reaches $\hbar\omega$ near $7\times10^{17}\ \mathrm{cm^{-3}}$ (with $\epsilon_\infty\approx10.9$), so screening and plasmon--phonon coupling alter both the coupling and the phonon energy at small $q$. In photoexcited material the holes, which are left out here, exchange phonons with the same branch.

\subsection*{(g) Nonparabolicity}

For any isotropic band whose energy rises with $k$, energy conservation fixes the magnitude $k'=|\mathbf k-\mathbf q|$. The vectors $\mathbf k$, $\mathbf k'$ and $\mathbf q$ form a triangle, so the window is still $k-k'\le q\le k+k'$. Only the values of $k$ and $k'$ change:
\begin{align}
k&=\sqrt{\frac{0.300\,(1+0.6\times0.300)}{0.56865}}\ \mathrm{nm^{-1}}=0.7890\ \mathrm{nm^{-1}},\\
k'&=\sqrt{\frac{0.264\,(1+0.6\times0.264)}{0.56865}}\ \mathrm{nm^{-1}}=0.7333\ \mathrm{nm^{-1}}.
\end{align}
The window becomes 0.056 to $1.52\ \mathrm{nm^{-1}}$. Relative to the parabolic result, the lower edge rises by 24\,\% and the upper edge by 8\,\%. The product of the edges shows why the lower one is more sensitive. With $E'=E-\hbar\omega$,
\begin{equation}
\frac{\hbar^2}{2m}\left(k^2-k'^2\right)=E-E'+\alpha\left(E^2-E'^2\right)
=\hbar\omega\left[1+\alpha(2E-\hbar\omega)\right],
\end{equation}
because $E^2-E'^2=(E-E')(E+E')$. The product therefore rises by the factor $1+0.6\times0.564=1.34$. The upper edge accounts for a factor of 1.08 of this, and the lower edge must supply the rest. Physically, the electron is slower than in the parabolic band, and $\omega/v$ is larger.

This correction exceeds the rounding of the input data. By this estimate, the parabolic model places the edges too low for real GaAs. The relative shift is larger at the lower edge, but the number of modes in the window depends almost entirely on the upper edge, through $q_{\max}^3$. The fraction found in part (f) therefore rises from 0.21\,\% to 0.27\,\%. A second limitation is that the L valleys of GaAs lie roughly 0.3 eV above the $\Gamma$ minimum. An electron at this energy may be close to the threshold for transfer into them, a process that involves phonons with wavevectors near the zone boundary. Such phonons lie outside the window calculated here, which describes optical-phonon emission within the $\Gamma$ valley.
